# Off-Resonance Nutation of a Spin 1/2 and the Rabi Formula: a program that tests the result

```python
"""Rabi formula for a spin 1/2 driven off resonance.

Result under test: P(t) = (w1/W)^2 sin^2(W t/2), W = sqrt(D^2 + w1^2),
for H/hbar = w0 Iz + 2 w1 cos(w t) Ix in the rotating-wave approximation.
w0 = -gamma B0, w1 = -gamma B1, w = drive frequency with the sign of w0,
D = w0 - w = offset; all are signed angular frequencies.
The reference is the laboratory-frame Schroedinger equation, integrated
over one drive period and continued with powers of the period propagator.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm

IX = np.array([[0, 1], [1, 0]], dtype=complex) / 2
IY = np.array([[0, -1j], [1j, 0]], dtype=complex) / 2
IZ = np.array([[1, 0], [0, -1]], dtype=complex) / 2


def lab_propagators(w0, w1, w, times, field="linear"):
    """Laboratory propagators at the given times, no approximation made."""
    sense = np.sign(w)

    def rhs(phase, y):
        if field == "linear":
            wx, wy = 2 * w1 * np.cos(phase), 0.0
        else:
            turn = sense if field == "co" else -sense
            wx, wy = w1 * np.cos(phase), w1 * turn * np.sin(phase)
        ham = (wx * IX + wy * IY + w0 * IZ) / abs(w)
        return (-1j * ham @ y.reshape(2, 2)).ravel()

    sol = solve_ivp(rhs, (0, 2 * np.pi), np.eye(2, dtype=complex).ravel(),
                    method="DOP853", rtol=1e-12, atol=1e-13,
                    max_step=0.1, dense_output=True)
    assert sol.success
    one_period = sol.y[:, -1].reshape(2, 2)
    result = []
    for t in times:
        count, rest = divmod(abs(w) * t, 2 * np.pi)
        power = np.linalg.matrix_power(one_period, int(count))
        result.append(sol.sol(rest).reshape(2, 2) @ power)
    return np.array(result)


def to_rotating_frame(propagators, w, times):
    phases = np.exp(1j * np.outer(w * times, [0.5, -0.5]))
    return phases[:, :, None] * propagators


def rwa_propagators(w1, offset, times):
    """Static effective Hamiltonian propagated by diagonalization."""
    energy, vec = np.linalg.eigh(offset * IZ + w1 * IX)
    phases = np.exp(-1j * np.outer(times, energy))
    return (vec[None] * phases[:, None, :]) @ vec.conj().T


def bloch_vectors(propagators):
    psi = propagators[:, :, 0]
    return np.array([[2 * np.vdot(p, op @ p).real for op in (IX, IY, IZ)]
                     for p in psi])


def rabi(w1, offset, t):
    nut = np.hypot(w1, offset)
    return (w1 / nut)**2 * np.sin(nut * t / 2)**2


def cone(w1, offset, t):
    nut = np.hypot(w1, offset)
    return np.array([w1 * offset / nut**2 * (1 - np.cos(nut * t)),
                     -w1 / nut * np.sin(nut * t),
                     (offset**2 + w1**2 * np.cos(nut * t)) / nut**2]).T


def error_bound(w1, offset, w, t):
    nut = np.hypot(w1, offset)
    return abs(w1 / (2 * w)) * (1 + (nut + abs(w1) / 2) * t)


# Symbolic test of the exact rotating-frame Hamiltonian
ts, a0, a1, a = sp.symbols("t w0 w1 w", real=True)
sx = sp.Matrix([[0, 1], [1, 0]]) / 2
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]]) / 2
sz = sp.Matrix([[1, 0], [0, -1]]) / 2
frame = sp.diag(sp.exp(-sp.I * a * ts / 2), sp.exp(sp.I * a * ts / 2))
inverse = sp.diag(sp.exp(sp.I * a * ts / 2), sp.exp(-sp.I * a * ts / 2))
h_lab = a0 * sz + 2 * a1 * sp.cos(a * ts) * sx
h_rot = inverse * h_lab * frame - sp.I * inverse * frame.diff(ts)
claimed = ((a0 - a) * sz + a1 * sx
           + a1 * (sp.cos(2 * a * ts) * sx - sp.sin(2 * a * ts) * sy))
difference = (h_rot - claimed).applyfunc(
    lambda e: sp.simplify(sp.expand(e.rewrite(sp.exp))))
assert difference == sp.zeros(2, 2)

# Effective Hamiltonian: closed forms against diagonalization and expm
for w1, offset in ((1.0, 0.7), (-1.0, 0.4), (0.6, -1.3)):
    times = np.linspace(0, 9, 40)
    u_eff = rwa_propagators(w1, offset, times)
    assert np.allclose(abs(u_eff[:, 1, 0])**2, rabi(w1, offset, times),
                       atol=1e-12)
    assert np.allclose(bloch_vectors(u_eff), cone(w1, offset, times),
                       atol=1e-12)
    nut = np.hypot(w1, offset)
    n_dot_i = (w1 * IX + offset * IZ) / nut
    closed = (np.cos(nut * 2.3 / 2) * np.eye(2)
              - 2j * n_dot_i * np.sin(nut * 2.3 / 2))
    assert np.allclose(closed, expm(-2.3j * nut * n_dot_i), atol=1e-12)

# A co-rotating circular field obeys the Rabi formula even when strong
times = np.linspace(0, 12, 60)
u_circ = lab_propagators(3.7, 1.0, 3.0, times, "co")
circular_error = np.max(abs(abs(u_circ[:, 1, 0])**2 - rabi(1.0, 0.7, times)))
assert circular_error < 1e-8

# Torque equation in the laboratory frame against the quantum solution
torque = solve_ivp(
    lambda t, m: np.cross([2 * np.cos(20 * t), 0, 20.7], m),
    (0, 3.0), [0.0, 0.0, 1.0], method="DOP853", rtol=1e-10, atol=1e-12)
quantum = bloch_vectors(lab_propagators(20.7, 1.0, 20.0, [3.0]))[0]
assert np.allclose(torque.y[:, -1], quantum, atol=1e-7)

# Error of the rotating-wave approximation during one nutation period
print("RWA error over one nutation period, offset/w1 = 0.7 (dimensionless)")
print("  w/w1   max |P_lab - P_Rabi|   bound 2*eps at end")
errors = []
times = np.linspace(0, 2 * np.pi / np.hypot(1, 0.7), 4001)
for w in (5.0, 20.0, 80.0, 320.0):
    u_lab = lab_propagators(w + 0.7, 1.0, w, times)
    u_rot = to_rotating_frame(u_lab, w, times)
    distance = np.linalg.norm(u_rot - rwa_propagators(1.0, 0.7, times),
                              ord=2, axis=(1, 2))
    eps = error_bound(1.0, 0.7, w, times)
    assert np.all(distance <= eps + 1e-8)
    deviation = abs(abs(u_lab[:, 1, 0])**2 - rabi(1.0, 0.7, times))
    assert np.all(deviation <= 2 * eps + 1e-8)
    errors.append(deviation.max())
    print(f"  {w:5.0f}   {errors[-1]:.6f}               {2 * eps[-1]:.5f}")
assert 3 < errors[2] / errors[3] < 5
print(f"error ratio from w/w1 = 80 to 320: {errors[2] / errors[3]:.2f}")

# Peak flip probability against offset, found in the laboratory frame
print("Peak flip probability at w/w1 = 320 (dimensionless)")
print("  offset/w1   laboratory   w1^2/W^2")
for offset in (0.0, 1.0, 3.0):
    times = np.linspace(0, 2 * np.pi / np.hypot(1, offset), 2001)
    u_lab = lab_propagators(320 + offset, 1.0, 320.0, times)
    peak = np.max(abs(u_lab[:, 1, 0])**2)
    expected = 1 / (1 + offset**2)
    assert abs(peak - expected) < 0.01
    print(f"  {offset:5.1f}       {peak:.4f}       {expected:.4f}")

# Worked example: free proton
gamma = physical_constants["proton gyromag. ratio"][0]
b0, b1 = 1.0, 0.5e-3
offset = -2 * np.pi * 15e3
w0, w1 = -gamma * b0, -gamma * b1
w = w0 - offset
nut = np.hypot(w1, offset)
b_eff = np.array([b1, 0.0, b0 + w / gamma])
assert np.isclose(np.linalg.norm(b_eff), nut / gamma, rtol=1e-9)
tilt = np.degrees(np.arctan2(b_eff[0], b_eff[2]))
two_pi = 2 * np.pi
print("Free proton")
print(f"gamma = {gamma:.6e} rad/(s T)")
print(f"B0 = {b0:.3f} T, B1 = {b1 * 1e3:.3f} mT")
print(f"linear field amplitude 2*B1 = {2 * b1 * 1e3:.3f} mT")
print(f"w0/2pi = {w0 / two_pi / 1e6:.6f} MHz")
print(f"w/2pi = {w / two_pi / 1e6:.6f} MHz")
print(f"offset D/2pi = {offset / two_pi / 1e3:.3f} kHz")
print(f"w1/2pi = {w1 / two_pi / 1e3:.3f} kHz")
print(f"nutation frequency W/2pi = {nut / two_pi / 1e3:.3f} kHz")
print(f"effective field x = {b_eff[0] * 1e3:.4f} mT")
print(f"effective field z = {b_eff[2] * 1e3:.4f} mT")
print(f"effective field magnitude = {np.linalg.norm(b_eff) * 1e3:.4f} mT")
print(f"tilt of effective field from +z = {tilt:.2f} degrees")
print(f"peak flip probability = {(w1 / nut)**2:.4f}")
print(f"time of first peak pi/W = {np.pi / nut * 1e6:.3f} us")
t_inv = np.pi / abs(w1)
print(f"on-resonance inversion time pi/|w1| = {t_inv * 1e6:.3f} us")

times = np.append(np.arange(5) * np.pi / (2 * nut), t_inv)
u_lab = lab_propagators(w0, w1, w, times)
p_lab = abs(u_lab[:, 1, 0])**2
p_rabi = rabi(w1, offset, times)
m_lab = bloch_vectors(to_rotating_frame(u_lab, w, times))
m_cone = cone(w1, offset, times)
eps = error_bound(w1, offset, w, times)
assert np.all(abs(p_lab - p_rabi) <= 2 * eps + 1e-8)
assert np.all(abs(m_lab - m_cone) <= 2 * eps[:, None] + 1e-8)
print("Last row: on-resonance inversion time, used off resonance")
print("  t/us     P_Rabi   P_lab     mx       my       mz (rot. frame, RWA)")
for t, pr, pl, m in zip(times, p_rabi, p_lab, m_cone + 0.0):
    m = np.where(abs(m) < 5e-10, 0.0, m)
    print(f"  {t * 1e6:6.3f}   {pr:.5f}  {pl:.5f}  "
          f"{m[0]:7.4f}  {m[1]:7.4f}  {m[2]:7.4f}")
print(f"largest |m_lab - m_RWA| component = {abs(m_lab - m_cone).max():.2e}")
print(f"bound 2*eps at t = 2pi/W: {2 * eps[4]:.2e}")

# The counter-rotating half of the field acting alone
times = np.linspace(0, two_pi / abs(w0 + w), 201)
u_counter = lab_propagators(w0, w1, w, times, "counter")
peak_counter = np.max(abs(u_counter[:, 1, 0])**2)
assert np.isclose(peak_counter, w1**2 / ((w0 + w)**2 + w1**2), rtol=1e-4)
print(f"peak flip probability, counter-rotating field = {peak_counter:.3e}")
print("all good")
```

Running it gives:

```
RWA error over one nutation period, offset/w1 = 0.7 (dimensionless)
  w/w1   max |P_lab - P_Rabi|   bound 2*eps at end
      5   0.069511               1.97138
     20   0.018653               0.49284
     80   0.004759               0.12321
    320   0.001196               0.03080
error ratio from w/w1 = 80 to 320: 3.98
Peak flip probability at w/w1 = 320 (dimensionless)
  offset/w1   laboratory   w1^2/W^2
    0.0       1.0000       1.0000
    1.0       0.5011       0.5000
    3.0       0.1009       0.1000
Free proton
gamma = 2.675222e+08 rad/(s T)
B0 = 1.000 T, B1 = 0.500 mT
linear field amplitude 2*B1 = 1.000 mT
w0/2pi = -42.577478 MHz
w/2pi = -42.562478 MHz
offset D/2pi = -15.000 kHz
w1/2pi = -21.289 kHz
nutation frequency W/2pi = 26.042 kHz
effective field x = 0.5000 mT
effective field z = 0.3523 mT
effective field magnitude = 0.6116 mT
tilt of effective field from +z = 54.83 degrees
peak flip probability = 0.6682
time of first peak pi/W = 19.199 us
on-resonance inversion time pi/|w1| = 23.487 us
Last row: on-resonance inversion time, used off resonance
  t/us     P_Rabi   P_lab     mx       my       mz (rot. frame, RWA)
   0.000   0.00000  0.00000   0.0000   0.0000   1.0000
   9.600   0.33412  0.33429   0.4708   0.8175   0.3318
  19.199   0.66824  0.66822   0.9417   0.0000  -0.3365
  28.799   0.33412  0.33401   0.4708  -0.8175   0.3318
  38.399   0.00000  0.00000   0.0000   0.0000   1.0000
  23.487   0.58935  0.58924   0.8305  -0.5276  -0.1787
largest |m_lab - m_RWA| component = 3.52e-04
bound 2*eps at t = 2pi/W: 4.93e-03
peak flip probability, counter-rotating field = 6.252e-08
all good
```
